# Parallel-plate coupling between two facing interconnect sidewalls

## The problem

Two long metal lines run side by side on a chip. Their facing sidewalls are vertical, \(h=40\) nm high and \(s=20\) nm apart, and the gap is filled with a dielectric of relative permittivity \(k=2.5\).

(a) Find the parallel-plate coupling capacitance per unit length, in fF/µm.

(b) One line is held 0.7 V above the other. Find the average field in the gap, the charge per area on a wall, and the coupling capacitance and charge of a run 100 µm long.

(c) The lines are 20 nm wide and belong to a dense array with 20 nm gaps, with grounded metal planes 40 nm above and below. How much of the coupling between neighbours does the parallel-plate value contain?

(d) Processing has damaged the dielectric to a depth of 2 nm at each wall, raising its relative permittivity there to 4. How does the answer to (a) change?

Let \(x\) run across the gap, from the left wall at \(x=0\) to the right wall at \(x=s\), let \(z\) be vertical, and let \(L\) be a length measured along the lines. The left wall is at potential \(V\) and the right wall at zero. The metal is a perfect conductor, and the voltages change slowly enough for electrostatics to hold at each moment.

## A tempting solution

Put a charge \(Q\) on the left wall, spread evenly over the area \(hL\), so that the charge density is \(\sigma=Q/(hL)\). A large charged sheet in a dielectric produces the field

\[
E=\frac{\sigma}{2\varepsilon_0 k}.
\]

The voltage across the gap is then \(V=Es=\sigma s/(2\varepsilon_0 k)\), and the capacitance per length is

\[
\frac{C}{L}=\frac{Q}{VL}=\frac{\sigma h}{V}=\frac{2\varepsilon_0 k h}{s}.
\]

With \(h/s=2\) and \(\varepsilon_0=8.8542\times10^{-12}\) F/m this is \(8.85\times10^{-11}\) F/m, or 0.0885 fF/µm. The units are right, and so is the dependence on \(h\), \(s\) and \(k\). The number is nevertheless wrong.

## Where it fails

The sheet formula is correct for one sheet standing alone, whose flux leaves equally on both sides. Here there are two charged walls. The right wall carries \(-\sigma\), and its field has been left out.

To add the two fields, count all the charge at each wall, including the bound charge of the dielectric. If the field in the gap is \(E\), the polarization is \(P=\varepsilon_0(k-1)E\), pointing to the right. It leaves a bound charge density \(-P\) on the dielectric surface touching the left wall and \(+P\) on the surface touching the right wall. The net densities are therefore \(\sigma_{\rm net}=\sigma-P\) on the left and \(-\sigma_{\rm net}\) on the right. Each net sheet produces a field of size \(\sigma_{\rm net}/(2\varepsilon_0)\), as in vacuum, because every charge has now been counted.

In the gap the positive sheet pushes to the right and the negative sheet pulls to the right. The fields add:

\[
E=\frac{\sigma_{\rm net}}{2\varepsilon_0}+\frac{\sigma_{\rm net}}{2\varepsilon_0}
=\frac{\sigma_{\rm net}}{\varepsilon_0}
=\frac{\sigma-\varepsilon_0(k-1)E}{\varepsilon_0}.
\]

Multiplying by \(\varepsilon_0\) and collecting the terms in \(E\) gives \(\varepsilon_0E+\varepsilon_0(k-1)E=\sigma\), so

\[
E=\frac{\sigma}{\varepsilon_0 k}.
\]

This is twice the field used above. For a given charge the voltage is doubled, and the capacitance is halved.

Inside the left-hand metal the positive sheet pushes to the left and the negative sheet pulls to the right. The two fields have equal size and cancel, as they must in a conductor at rest. With one sheet alone a field would remain inside the metal, and charge would flow until it disappeared. That is the physical sign that the tempting solution cannot describe a pair of conductors.

## The right solution

### (a) The capacitance per length

Take the field to be uniform over the height of the walls; part (c) shows what this leaves out. The potential \(\phi\) then depends on \(x\) alone, and with no free charge in the dielectric Laplace's equation reduces to

\[
\frac{d^2\phi}{dx^2}=0 .
\]

Two integrations give \(\phi=a+bx\). The condition \(\phi(0)=V\) gives \(a=V\), and \(\phi(s)=0\) gives \(b=-V/s\). Hence

\[
\phi(x)=V\left(1-\frac{x}{s}\right),\qquad
E=-\frac{d\phi}{dx}=\frac{V}{s}.
\]

Now apply Gauss's law for the displacement \(D=\varepsilon_0kE\) to a flat box of face area \(A\) that encloses a piece of the left wall. One face lies in the metal, where the field is zero. The other lies in the dielectric, where the outward flux is \(DA\). The sides of the box are parallel to the field and carry no flux. The enclosed free charge is \(\sigma A\), so

\[
\sigma=D=\frac{\varepsilon_0kV}{s}.
\]

At the right wall the outward normal of the box points to the left, against the field, and the same argument gives \(-\sigma\). The charges are equal and opposite. The capacitance uses the size of one of them, so the presence of two walls brings no factor of two.

The charge on a length \(L\) of the left wall is \(Q=\sigma hL\), and therefore

\[
\boxed{\frac{C_{\rm pp}}{L}=\frac{Q}{VL}=\frac{\varepsilon_0kh}{s}}
\]

The stored energy confirms the factor by a separate route. The energy density is \(\tfrac12\varepsilon_0kE^2\) and the volume of the gap is \(hsL\), so

\[
U=\frac12\varepsilon_0k\left(\frac{V}{s}\right)^2hsL
=\frac12\left(\frac{\varepsilon_0khL}{s}\right)V^2 .
\]

Comparison with \(U=\tfrac12CV^2\) gives the same capacitance.

For the numbers,

\[
\frac{C_{\rm pp}}{L}=8.8542\times10^{-12}\times2.5\times\frac{40}{20}
=4.427\times10^{-11}\ \text{F/m}.
\]

One farad is \(10^{15}\) fF and one metre is \(10^6\) µm, so 1 F/m is \(10^9\) fF/µm. The result is 0.0443 fF/µm, or 0.044 fF/µm to two figures. In another common unit it is 0.443 pF/cm.

Only the ratio \(h/s\) enters. If height and gap shrink together, the parallel-plate coupling per micrometre stays the same. For the full coupling to be sure of staying the same, the line width and the distances to other conductors must shrink by the same factor too. Making the walls taller at fixed gap raises it in proportion to \(h\), and closing the gap at fixed height raises it as \(1/s\). An error in the gap therefore acts unevenly. With the height held at 40 nm, a gap of 18 nm gives 0.0492 fF/µm, a rise of 11.1 %, while a gap of 22 nm gives 0.0402 fF/µm, a fall of 9.1 %.

The value 0.0885 fF/µm does answer a different question. A line with a grounded neighbour on each side has two gaps, each with its own pair of facing walls. In the uniform-field approximation, the charge it needs per volt on its two sidewalls is then \(2C_{\rm pp}\). The factor of two counts neighbours.

The motion of the neighbour also matters. In the same approximation, the charge on one facing wall is \(C_{\rm pp}\) times the voltage difference. If the line rises by \(\Delta V\) while its neighbour stays fixed, that charge changes by \(C_{\rm pp}\Delta V\). If the neighbour falls by \(\Delta V\) at the same time, the difference changes by \(2\Delta V\) and the charge by \(2C_{\rm pp}\Delta V\). If both rise together, it does not change. With grounded planes nearby, some charge does then appear near the edges of the walls, because both lines have risen relative to the planes; the uniform-field approximation leaves this out. The capacitance is the same in all three cases.

### (b) Field and charge at 0.7 V

The average field is

\[
E=\frac{0.7\ \text{V}}{20\times10^{-9}\ \text{m}}
=3.5\times10^{7}\ \text{V/m}=0.35\ \text{MV/cm}.
\]

The charge density is \(\sigma=\varepsilon_0kE=7.75\times10^{-4}\) C/m². Since 1 C/m² is 100 µC/cm², this is 0.0775 µC/cm².

For the 100 µm run the coupling is \(0.04427\times100=4.43\) fF, and the charge is \(4.43\ \text{fF}\times0.7\ \text{V}=3.10\) fC. These are parallel-plate values, without the fringe flux treated next.

### (c) What the parallel-plate value leaves out

The uniform field cannot stop abruptly at the top and bottom of the walls. Flux also passes between the tops and between the bottoms of the lines, and the field is disturbed near the edges. To include this, define the mutual capacitance \(C_{\rm m}\) of two neighbours in the array: raise one line to \(V\), hold every other conductor at zero, and write the charge induced on the neighbour as \(-C_{\rm m}V\). The fringe part is the difference

\[
\frac{C_{\rm fringe}}{L}=\frac{C_{\rm m}}{L}-\frac{\varepsilon_0kh}{s}.
\]

It is a net correction, which includes any change of the wall charge near the edges as well as the charge on the top and bottom faces.

How far does an edge disturb the gap? Let \(u\) be the difference between the true potential and the linear one, and let \(\zeta\) be the depth below the upper edge. Both potentials have the same values on the walls, so \(u=0\) at \(x=0\) and at \(x=s\). A term that satisfies these conditions has the form \(\sin(n\pi x/s)\,g(\zeta)\) with \(n=1,2,\dots\). Laplace's equation then requires

\[
\frac{d^2g}{d\zeta^2}=\left(\frac{n\pi}{s}\right)^2g,
\]

and the solution that dies away from the edge is \(g\propto e^{-n\pi\zeta/s}\). The slowest term, \(n=1\), falls by a factor \(e^{-\pi}\approx0.04\) over one gap width. The lower edge behaves in the same way.

Mid-height is 20 nm, one gap width, from each edge, so the field there should be close to uniform. If the walls are made taller, the added height lengthens this nearly uniform region, while the surroundings of the edges barely change. Hence \(C_{\rm fringe}\) should hardly depend on \(h\) once the walls are taller than the gap is wide, and the growth of the mutual capacitance should be

\[
\frac{\Delta C_{\rm m}}{L}\simeq\frac{\varepsilon_0k\,\Delta h}{s}.
\]

The size of the fringe part needs the field of the whole cross-section. Laplace's equation was solved on a square grid for rectangular lines in a uniform dielectric. Mirror planes were placed at the centre of the driven line and at the centre of the second line from it. The mirrors repeat the driven line every fourth line; the next driven line is three pitches from the neighbour, with grounded lines between, and its small influence is neglected.

The solution gives \(C_{\rm m}/L=0.0570\) fF/µm on a 0.5 nm grid. The value on a 1 nm grid differs by 0.24 % of this. On the finer grid the fringe part is 0.0128 fF/µm, so the mutual capacitance is about 29 % above the parallel-plate value. Put the other way, the parallel-plate term contains about 78 % of the coupling between neighbours in this array.

The same solution tests the reasoning about the edges. At mid-height the charge density on the neighbour's wall is 0.9835 times \(\varepsilon_0kV/s\), a departure of 1.7 %. When the walls grow from 40 to 60 nm, with the width, gap and distances to the planes held fixed, the mutual capacitance rises by 0.02213 fF/µm. The formula gives

\[
\frac{\varepsilon_0k\times20\ \text{nm}}{20\ \text{nm}}=0.02214\ \text{fF/µm}.
\]

The fringe part is 0.0128 fF/µm at both heights.

The growth agrees more closely than the local charge density does, and the decay law shows why. The total charge already contains the disturbance near each edge, and adding height does not remove it. What changes is the small tail that reaches from one edge to the other. At \(h=40\) nm that tail carries the factor \(e^{-\pi h/s}=e^{-2\pi}\approx0.002\), whereas the disturbance at mid-height carries \(e^{-\pi}\approx0.04\).

When \(h\) is comparable with \(s\) or smaller, this argument no longer applies, because the two edge regions overlap and no uniform region remains. That alone does not show that the fringe part must change much; its size then has to be found from a field solution. As \(h\to0\) the formula gives zero, although two thin flat strips of finite width still have a mutual capacitance through the flux between their faces. The fringe value found here also belongs to its own surroundings: it depends on the line width and on the distance to the grounded planes, neither of which appears in the parallel-plate formula.

### (d) Damaged dielectric at the walls

The field now crosses three layers in turn: 2 nm with \(k=4\), 16 nm with \(k=2.5\), and 2 nm with \(k=4\). The interfaces carry no free charge, so Gauss's law applied to a flat box across each interface gives the same \(D\) on both sides. In layer \(i\), of thickness \(d_i\) and relative permittivity \(k_i\), the field is \(E_i=D/(\varepsilon_0k_i)\). The voltages add:

\[
V=\sum_iE_id_i=\frac{D}{\varepsilon_0}\sum_i\frac{d_i}{k_i}.
\]

The wall charge density is still \(\sigma=D\), so

\[
\frac{C}{L}=\frac{\sigma h}{V}=\frac{\varepsilon_0h}{\sum_i d_i/k_i}.
\]

Writing this as \(\varepsilon_0k_{\rm eff}h/s\) defines the effective permittivity

\[
k_{\rm eff}=\frac{s}{\sum_i d_i/k_i}
=\frac{20}{16/2.5+4/4}
=\frac{20}{6.4+1.0}=2.703 .
\]

The parallel-plate coupling rises to 0.0479 fF/µm, about 8 % above the undamaged value. If every \(k_i\) equals \(k\), the sum is \(s/k\) and the earlier formula returns. If the damaged permittivity becomes very large, the damaged layers drop almost no voltage, and the result tends to that of an undamaged gap 16 nm wide.

An average of \(k\) weighted by thickness would give \((16\times2.5+4\times4)/20=2.8\), which is too high. That average assumes the same \(E\) in every layer, while here it is \(D\) that is the same.

The field solution supports the series formula. With the damaged layers in place, raising the walls from 40 to 60 nm adds 0.02393 fF/µm to the mutual capacitance, and the formula gives 0.02393 fF/µm. The full mutual capacitance at 40 nm rises from 0.0570 to 0.0612 fF/µm, or by 7.3 %. This percentage is smaller than the 8 % above because the fringe part, which lies partly outside the damaged layers, rises in a smaller proportion: from 0.0128 to \(0.0612-0.0479=0.0133\) fF/µm.

## The numbers beside a real interconnect

The value \(k=2.5\) is a round figure for porous organosilicate glass, and the dimensions are round figures for narrow lines on a chip. The damage depth and its permittivity are rough figures that depend on the process. Real structures break the assumption of a uniform field and a uniform dielectric. In this example the fringe flux is the largest single correction computed, at about 29 % of the parallel-plate value. A capping layer over the lines and gaps also matters: for a rough thickness of 5 nm and \(k=5\), the mutual capacitance without damage rises from 0.0570 to 0.0623 fF/µm, or by 9.3 %. With cap and damage together it is 0.0666 fF/µm, which is about 50 % above the parallel-plate answer. These are results of the model; rounded corners, sloping walls and roughness are not in it.

The average field of 0.35 MV/cm is about 14 times below a rough breakdown field of 5 MV/cm. This comparison does not establish a lifetime. The field is stronger at sharp metal edges and wherever the gap is narrow, and a dielectric can wear out slowly at fields below its short-term breakdown value.

For part (a), then, 0.044 fF/µm is the parallel-plate coupling of one pair of facing walls. An estimate of the delay or crosstalk of a real line needs the mutual capacitance, together with the capacitance to the grounded planes and the resistances of the lines and their drivers. In this array the mutual capacitance is between 0.057 and 0.067 fF/µm for the dielectric arrangements considered. The numerical output below lists the main computed values.

## Values computed for the example and the checks

```
INPUTS
wall height h = 40 nm
gap s = 20 nm
relative permittivity k = 2.5
line width = 20 nm
distance to each grounded plane = 40 nm
voltage = 0.7 V
run length = 100 um
vacuum permittivity = 8.8542e-12 F/m
PARALLEL-PLATE RESULT
ratio h/s = 2.0
capacitance per length = 4.4271e-11 F/m
capacitance per length = 0.0443 fF/um
capacitance per length = 0.443 pF/cm
average gap field = 0.35 MV/cm
surface charge density = 0.0775 uC/cm2
coupling of the run = 4.43 fF
charge on the run = 3.10 fC
FIELD SOLUTION, UNIFORM DIELECTRIC
mutual capacitance, 1.0 nm grid = 0.0572 fF/um
mutual capacitance, 0.5 nm grid = 0.0570 fF/um
change on refining the grid = 0.24 %
fringe part, h = 40 nm = 0.0128 fF/um
fringe part, h = 60 nm = 0.0128 fF/um
excess over parallel plate = 28.8 %
mid-height charge density / formula = 0.9835
growth from 40 to 60 nm, field = 0.02213 fF/um
growth from 40 to 60 nm, formula = 0.02214 fF/um
OTHER NEGLECTED EFFECTS (rough layer values)
damaged layer per wall = 2 nm, k = 4
effective k across damaged gap = 2.703
parallel plate with damage = 0.0479 fF/um
growth with damage, field = 0.02393 fF/um
growth with damage, series formula = 0.02393 fF/um
mutual capacitance with damage = 0.0612 fF/um
rise from damage = 7.3 %
cap over the lines = 5 nm, k = 5
mutual capacitance with cap = 0.0623 fF/um
rise from cap = 9.3 %
mutual capacitance with both = 0.0666 fF/um
both, excess over parallel plate = 50.4 %
parallel plate, gap 18 nm = 0.0492 fF/um (+11.1 %)
parallel plate, gap 22 nm = 0.0402 fF/um (-9.1 %)
rough breakdown field = 5 MV/cm
breakdown field / average field = 14
```
